# The Lorenz ratio of the Dirac fluid in graphene near neutrality: a numerical check

```python
# Lorenz ratio of a Dirac fluid (N=4 flavours, eps = lam*|p|); units hbar=v=kB=e=T=1.
# Result under test, for momentum relaxation time tau >> tau_ee:
#   sigma = sQ + n^2 tau/w,  alpha = s n tau/w - sQ mu,  kappa = w tau sQ/sigma,
#   L = kappa/sigma = LD/(1+n^2/n0^2)^2,  LD = w tau/sQ,  n0^2 = w sQ/tau,  LD n0^2 = s^2 at mu=0.
# n net density, s entropy density, w = s+mu n enthalpy density, sQ collision-limited conductivity.
# Kinetic side: Born Coulomb collision matrix C (V=2 pi alpha_c/q, direct and exchange) in the
# modes {1, lam, eps} v_x, disorder matrix D, and direct solution of (C+D) a = source.
import numpy as np, mpmath as mp, sympy as sp
from scipy.optimize import brentq
from scipy.special import zeta
from scipy import constants as cs
N, pi = 4, np.pi
L0 = pi**2/3
def gl01(n):
    x, w = np.polynomial.legendre.leggauss(n)
    return (x+1)/2, w/2

# ---- static integrals over both bands
xe, we = gl01(400)
eps = np.concatenate([60*xe, -60*xe]); weps = np.concatenate([60*we, 60*we])
modes = np.array([np.ones_like(eps), np.sign(eps), eps])
def gram(mu, power=0):
    wt = N/(4*pi)*weps*np.abs(eps)**(1+power)/(4*np.cosh((eps-mu)/2)**2)
    return (modes*wt) @ modes.T
mp.mp.dps = 30
def pressure(mu, T):
    return -N*T**3/(2*mp.pi)*mp.re(mp.polylog(3, -mp.exp(mu/T))+mp.polylog(3, -mp.exp(-mu/T)))
def thermo(mu):
    h = mp.mpf(10)**-8; m = mp.mpf(mu); one = mp.mpf(1)
    n = (pressure(m+h, one)-pressure(m-h, one))/(2*h)
    s = (pressure(m, one+h)-pressure(m, one-h))/(2*h)
    return float(n), float(s), float(s+m*n)
for mu in (0.0, 0.4, 1.5):
    n, s, w = thermo(mu); G = gram(mu)
    assert abs(G[0, 2]-n) < 1e-8 and abs(G[2, 2]-w) < 1e-8
G0 = gram(0.0); s0 = thermo(0.0)[1]
assert abs(G0[0, 0]-N*np.log(2)/(2*pi)) < 1e-9 and abs(s0-9*zeta(3)*N/(4*pi)) < 1e-8

# ---- no interactions, tau ~ |eps|^a
def lorenz_free(mu, a):
    g = gram(mu, a); l11 = g[0, 0]; l12 = g[0, 2]-mu*l11; l22 = g[2, 2]-2*mu*g[0, 2]+mu**2*l11
    return (l22-l12**2/l11)/l11
A0 = 9*zeta(3)/(2*np.log(2))
for a, closed in ((-1, L0), (0, A0), (1, 7*pi**2/5)):
    assert abs(lorenz_free(0.0, a)/closed-1) < 1e-8
    print(f"free carriers mu=0 a={a:+d}: L = {lorenz_free(0.0,a):.4f} (kB/e)^2, L/L0 = {lorenz_free(0.0,a)/L0:.4f}")
assert abs(lorenz_free(20.0, 0)/L0-1) < 0.02
print(f"free carriers mu=20T a=0: L/L0 = {lorenz_free(20.0,0)/L0:.4f}")

# ---- one electron-hole collision on the honeycomb lattice (hopping 1, bond 1, v=1.5)
bonds = np.array([[1, 0], [-0.5, 3**0.5/2], [-0.5, -3**0.5/2]]); K = np.array([0, 4*pi/27**0.5])
def band(p, lam): return lam*abs(np.exp(1j*bonds @ (K+p)).sum())
def vel(p, lam, h):
    return np.array([(band(p+h*e, lam)-band(p-h*e, lam))/(2*h) for e in np.eye(2)])
def lattice_event(eta):
    p1, p2 = eta*np.array([1, 0.2]), eta*np.array([-0.8, 0.1]); P = p1+p2
    th = np.arctan2(P[1], P[0])+0.6; d = np.array([np.cos(th), np.sin(th)])
    E = band(p1, 1)+band(p2, -1)
    r = brentq(lambda r: band(r*d, 1)+band(P-r*d, -1)-E, 0.4*eta, 0.63*eta, xtol=1e-16)
    st = [(p1, 1, 1), (p2, -1, 1), (r*d, 1, -1), (P-r*d, -1, -1)]
    dJ = sum(sg*vel(p, l, 1e-4*eta) for p, l, sg in st)
    dJE = sum(sg*band(p, l)*vel(p, l, 1e-4*eta) for p, l, sg in st)
    return np.linalg.norm(dJ)/1.5, np.linalg.norm(dJE)/(2.25*eta)
(ja, ea), (jb, eb) = lattice_event(4e-3), lattice_event(2e-3)
assert ja > 1 and abs(ja/jb-1) < 0.02 and ea < 0.02 and abs(ea/eb-2) < 0.1
print(f"lattice k=0.004/bond: |dJ|/v = {ja:.4f}, |dJE|/(v^2 k) = {ea:.3e}")
print(f"lattice k=0.002/bond: |dJ|/v = {jb:.4f}, |dJE|/(v^2 k) = {eb:.3e}")

# ---- two-body phase space: a+b = c+d = Q, sa|a|+sb|b| = sc|c|+sd|d|; momenta are complex numbers
def pairs(grid):
    nQ, nu, nw, na = grid
    x, wx = gl01(nQ); Q = (28*x**2)[:, None, None, None]; wQ = (56*x*wx)[:, None, None, None]
    pt = lambda u, w: Q/2*(1+np.cosh(u)*np.cos(w)+1j*np.sinh(u)*np.sin(w))
    ax = lambda v, k: v.reshape([-1 if i == k else 1 for i in range(4)])
    x1, w1 = gl01(nu); x2, w2 = gl01(nu+1); y, wy = gl01(nw); um = np.arcsinh(32/Q)
    w0 = ax(pi*y, 1); u1 = um*ax(x1, 2); u2 = um*ax(np.concatenate([x2, -x2]), 3)
    wt = 4*pi*wQ*ax(pi*wy, 1)/np.sin(w0)*um*ax(w1, 2)*um*ax(np.concatenate([w2, w2]), 3)
    for sa in (1, -1):
        for sc in (1, -1):
            a = pt(u1, w0 if sa > 0 else pi-w0); c = pt(u2, w0 if sc > 0 else pi-w0)
            yield a, Q-a, c, Q-c, sa, -sa, sc, -sc, wt*(abs(a)*abs(Q-a))*(abs(c)*abs(Q-c))
    um = np.arcsinh(30/Q); u = um*ax(x1, 1); y1, v1 = gl01(na); y2, v2 = gl01(na+1)
    a = pt(u, ax(pi*y1, 2)); c = pt(u, ax(pi*np.concatenate([y2, -y2]), 3))
    wt = 4*pi*wQ*um*ax(w1, 1)/np.sinh(u)*ax(pi*v1, 2)*ax(pi*np.concatenate([v2, v2]), 3)
    for sa in (1, -1):
        yield a, Q-a, c, Q-c, sa, sa, sa, sa, wt*(abs(a)*abs(Q-a))*(abs(c)*abs(Q-c))
prod, fine = (24, 16, 12, 12), (28, 19, 14, 14)
grid_val = 0.0
for a, b, c, d, sa, sb, sc, sd, wt in pairs(prod):
    W = sa*abs(a)+sb*abs(b)
    assert np.max(abs(W-sc*abs(c)-sd*abs(d))) < 1e-10
    grid_val += np.sum(wt*(abs(W**2-abs(a+b)**2)*np.exp(-(abs(a)+abs(b))/2))*np.exp(-(abs(c)+abs(d))/2))
# same integral, energy delta solved for |p3| in polar variables, Monte Carlo
rng = np.random.default_rng(1); M = 2000000
p1, p2 = rng.exponential(2, M), rng.exponential(2, M)
l1, l2, l3 = (rng.choice([-1.0, 1.0], M) for _ in range(3))
P = abs(p1+p2*np.exp(2j*pi*rng.random(M))); E = l1*p1+l2*p2
r = (E**2-P**2)/(2*(l3*E-P*np.cos(2*pi*rng.random(M)))); r = np.clip(r, 0, 1e3); p4 = abs(E-l3*r)
smp = (2*pi)**3*8*4*p1*p2*2*r**2*p4*np.exp(-(r+p4)/2)
mc, err = smp.mean(), smp.std()/M**0.5
assert err/mc < 0.01 and abs(mc-grid_val) < 5*err+0.005*mc
print(f"phase-space test: grid/MonteCarlo = {grid_val/mc:.4f} +- {err/mc:.4f}")

def blocks(grid, channel, screen):
    for a, b, c, d, sa, sb, sc, sd, wt in pairs(grid):
        if channel == 's': p, l = (a, b, c, d), (sa, sb, sc, sd)
        else: p, l = (-b, c, a, -d), (-sb, sc, sa, -sd)
        z = [q/abs(q) for q in p]; e = [li*abs(q) for li, q in zip(l, p)]
        ov = lambda f, i: (1+l[i]*l[f]*z[i]*np.conj(z[f]))/2
        V = lambda q: 2*pi/np.sqrt(abs(q)**2+screen**2)
        Md = V(p[0]-p[2])*ov(2, 0)*ov(3, 1); Mx = V(p[0]-p[3])*ov(3, 0)*ov(2, 1)
        k = N/4*2*pi/(2*pi)**6*wt*(N*abs(Md)**2-(Md*np.conj(Mx)).real)/2
        sg = (1, 1, -1, -1)
        dl = [sum(sg[i]*l[i]*z[i] for i in range(4)), sum(sg[i]*z[i] for i in range(4)),
              sum(sg[i]*e[i]*l[i]*z[i] for i in range(4))]
        yield e, {(i, j): k*(dl[i]*np.conj(dl[j])).real for i in range(3) for j in range(i, 3)}
def cmatrix(bl, mu):
    C = np.zeros((3, 3))
    for e, pr in bl:
        h = [1/(2*np.cosh((x-mu)/2)) for x in e]; occ = h[0]*h[1]*h[2]*h[3]
        for (i, j), v in pr.items(): C[i, j] += np.sum(v*occ)
    return C+np.triu(C, 1).T
def mismatch(A, B):
    sc = np.sqrt(np.diag(B)[:2]); return np.max(abs(A-B)[:2, :2]/np.outer(sc, sc))
m_st = mismatch(cmatrix(blocks(prod, 's', 2.0), 0.7), cmatrix(blocks(prod, 't', 2.0), 0.7))
assert m_st < 0.03
stored = list(blocks(prod, 't', 0.0)); cache = {}
def Cmu(mu):
    if mu not in cache: cache[mu] = cmatrix(stored, mu)
    return cache[mu]
C0 = Cmu(0.0); Cf = cmatrix(blocks(fine, 't', 0.0), 0.0); m_f = mismatch(C0, Cf)
assert m_f < 0.015 and C0[0, 0] > 0 and C0[1, 1] > 0
assert abs(C0[0, 1]) < 1e-9*C0[0, 0] and np.max(abs(C0[2])) < 1e-10
tee = G0[0, 0]/C0[0, 0]
print(f"C mismatch: two channels (screened) {m_st:.4f}, two grids {m_f:.4f}")
print(f"<vx,vx> = {G0[0,0]:.4f} T^2, w = {G0[2,2]:.4f} T^3, s = {s0:.4f} T^2 (mu=0)")
print(f"C11 = {C0[0,0]:.3f}, C22 = {C0[1,1]:.3f} alpha^2 T^3; fine grid C11 = {Cf[0,0]:.3f}")
print(f"tau_ee = {tee:.4f} hbar/(alpha^2 kB T); sQ = {2*pi*G0[0,0]*tee:.3f} e^2/(h alpha^2)")

# ---- hydrodynamic equations solved symbolically
n_, w_, t_, q_, m_, T_, F_, g_, u_ = sp.symbols('n w tau sQ mu T F G u', positive=True)
s_ = (w_-m_*n_)/T_; us = sp.solve(w_*u_/t_-n_*F_-T_*s_*g_, u_)[0]
j_ = n_*us+q_*(F_-m_*g_); jq_ = w_*us-m_*j_
assert sp.simplify(sp.diff(j_, g_)-sp.diff(jq_, F_)) == 0
assert sp.simplify(sp.diff(j_, g_)/T_-(s_*n_*t_/w_-q_*m_/T_)) == 0
kap_ = jq_.subs(F_, sp.solve(j_, F_)[0])/(T_*g_)
assert sp.simplify(kap_/(sp.diff(j_, F_)*T_)-w_*t_/(T_**2*q_)/(1+n_**2*t_/(w_*q_))**2) == 0

# ---- kinetic solution against hydrodynamics; disorder rate gamma*|eps|^(-a)
def kinetic(mu, gam, a, al2=1.0):
    G = gram(mu); R = np.linalg.inv(al2*Cmu(mu)+gam*gram(mu, -a)); bj = G[:, 0]; bq = G[:, 2]-mu*bj
    sig, alp = bj @ R @ bj, bj @ R @ bq; kap = bq @ R @ bq-alp**2/sig
    return np.array([sig, kap, kap/sig, alp])
def sigmaQ(mu, al2=1.0):
    G = gram(mu); b = (G[:, 0]-G[0, 2]/G[2, 2]*G[:, 2])[:2]
    return b @ np.linalg.solve(al2*Cmu(mu)[:2, :2], b)
def hydro(mu, gam, a, al2=1.0):
    n, s, w = thermo(mu); tau = w/(gam*gram(mu, -a)[2, 2]); q = sigmaQ(mu, al2); sig = q+n*n*tau/w
    return np.array([sig, w*tau*q/sig, w*tau/q/(1+n*n*tau/(w*q))**2, s*n*tau/w-q*mu])
gamma = lambda ratio, a: G0[2, 2]/(gram(0.0, -a)[2, 2]*ratio*tee)
mu_of = lambda n: brentq(lambda m: gram(m)[0, 2]-n, -1e-9, 10, xtol=1e-14) if n > 0 else 0.0
for a in (-1, 0, 1):
    er = []
    for ratio in (1e3, 1e4):
        worst = 0
        for mu in (0.0, 0.01, 0.03, 0.1, 0.5, 1.5):
            kk = 4 if mu > 0 else 3
            worst = max(worst, np.max(abs(kinetic(mu, gamma(ratio, a), a)[:kk]/hydro(mu, gamma(ratio, a), a)[:kk]-1)))
        er.append(worst)
    assert er[1] < 5e-3 and 8 < er[0]/er[1] < 12
    print(f"a={a:+d}: max |kinetic/hydro-1| = {er[0]:.2e} (tau/tau_ee=1e3), {er[1]:.2e} (1e4)")
print("sQ(mu)/sQ(0) at mu/T=0.1,0.5,1.5: "+", ".join(f"{sigmaQ(m)/sigmaQ(0.0):.3f}" for m in (0.1, 0.5, 1.5)))
half = np.sqrt(2**0.5-1)
for ratio in (3e3, 1e4):
    n0 = np.sqrt(G0[2, 2]*G0[0, 0]/ratio)
    for a in (-1, 1):
        Lp = kinetic(0.0, gamma(ratio, a), a)[2]
        assert abs(Lp/(A0*ratio)-1) < 5e-3
        sh = [kinetic(mu_of(x*n0), gamma(ratio, a), a)[2]/Lp for x in (half, 1, 3)]
        assert np.allclose(sh, [0.5, 0.25, 0.01], rtol=0.02)
        inv = Lp*n0**2/(1/np.sqrt(sh[1])-1)
        assert abs(inv/s0**2-1) < 0.01
        print(f"ratio={ratio:.0e} a={a:+d}: L/L(0) at 0.644,1,3 n0 = {sh[0]:.4f},{sh[1]:.4f},{sh[2]:.5f}; LD n0^2/s^2 = {inv/s0**2:.4f}")

# ---- worked example, round model parameters, constant tau
# Unscreened V and three modes only, so sQ, tau_ee and LD are model numbers, not predictions for graphene:
# at alpha = 0.3 static screening makes tau_ee about 8 times longer and lowers L(0) to about 9 L0, and
# a further mode |eps| v_x would raise sQ of the unscreened model by roughly 20-40%.
v, T, alc, ell = 1e6, 100.0, 0.3, 5e-6
tu = cs.hbar/(cs.k*T); du = (cs.k*T/(cs.hbar*v))**2*1e-4; al2 = alc**2
tau = ell/v/tu; te = tee/al2; q0 = sigmaQ(0.0, al2); w0 = G0[2, 2]
LD = w0*tau/q0; n0 = np.sqrt(w0*q0/tau); nth = gram(0.0)[1, 2]/2
assert abs(nth-N*pi/24) < 1e-9
assert abs(kinetic(0.0, 1/tau, 0, al2)[2]/(A0*(1+tau/te))-1) < 1e-8
print(f"inputs: v = {v:.1e} m/s, T = {T:.0f} K, alpha = {alc}, v tau = {ell*1e6:.1f} um, N = {N}")
print(f"hbar/(kB T) = {tu*1e12:.5f} ps; density unit (kB T/hbar v)^2 = {du:.4e} cm^-2")
print(f"tau = {tau:.3f}, tau_ee = {te:.3f} hbar/(kB T); tau/tau_ee = {tau/te:.2f}")
print(f"tau_ee = {te*tu*1e12:.3f} ps; v tau_ee = {te*tu*v*1e6:.3f} um")
print(f"sQ = {q0:.4f} e^2/hbar = {2*pi*q0:.3f} e^2/h")
print(f"kappa(0) = {w0*tau:.2f} kB^2 T/hbar = {w0*tau*cs.k**2*T/cs.hbar:.3e} W/K")
print(f"L0 = {L0:.4f} (kB/e)^2 = {L0*(cs.k/cs.e)**2:.4e} W Ohm/K^2")
print(f"LD = {LD:.2f} (kB/e)^2; LD/L0 = {LD/L0:.2f}")
print(f"n0 = {n0:.4f} = {n0*du:.3e} cm^-2; half width = {half*n0:.4f} = {half*n0*du:.3e} cm^-2")
print(f"thermal electron density = {nth:.4f} = {nth*du:.3e} cm^-2; n0/n_th = {n0/nth:.3f}")
nx = n0*np.sqrt(np.sqrt(LD/L0)-1)
print(f"squared Lorentzian crosses L0 at n = {nx/n0:.3f} n0 = {nx*du:.3e} cm^-2; sqrt(sqrt2-1) = {half:.4f}")
print("n/n0  mu/T  n(cm^-2)  sigma_kin(e^2/h)  kappa_kin(kB^2T/hbar)  L/L0: squared-Lorentzian hydro kinetic")
for x in (0, 0.5, half, 1, 2, 3):
    mu = mu_of(x*n0); k = kinetic(mu, 1/tau, 0, al2); h = hydro(mu, 1/tau, 0, al2)
    print(f"{x:.3f} {mu:.3f} {x*n0*du:.2e} {2*pi*k[0]:.2f} {k[1]:.2f} {LD/L0/(1+x*x)**2:.3f} {h[2]/L0:.3f} {k[2]/L0:.3f}")
print("all tests passed")
```

It prints:

```
free carriers mu=0 a=-1: L = 3.2899 (kB/e)^2, L/L0 = 1.0000
free carriers mu=0 a=+0: L = 7.8039 (kB/e)^2, L/L0 = 2.3721
free carriers mu=0 a=+1: L = 13.8174 (kB/e)^2, L/L0 = 4.2000
free carriers mu=20T a=0: L/L0 = 0.9918
lattice k=0.004/bond: |dJ|/v = 3.1502, |dJE|/(v^2 k) = 5.616e-03
lattice k=0.002/bond: |dJ|/v = 3.1510, |dJE|/(v^2 k) = 2.807e-03
phase-space test: grid/MonteCarlo = 0.9972 +- 0.0024
C mismatch: two channels (screened) 0.0001, two grids 0.0000
<vx,vx> = 0.4413 T^2, w = 3.4436 T^3, s = 3.4436 T^2 (mu=0)
C11 = 1.609, C22 = 0.927 alpha^2 T^3; fine grid C11 = 1.609
tau_ee = 0.2742 hbar/(alpha^2 kB T); sQ = 0.760 e^2/(h alpha^2)
a=-1: max |kinetic/hydro-1| = 1.09e-03 (tau/tau_ee=1e3), 1.12e-04 (1e4)
a=+0: max |kinetic/hydro-1| = 1.00e-03 (tau/tau_ee=1e3), 1.00e-04 (1e4)
a=+1: max |kinetic/hydro-1| = 2.56e-03 (tau/tau_ee=1e3), 2.56e-04 (1e4)
sQ(mu)/sQ(0) at mu/T=0.1,0.5,1.5: 0.994, 0.860, 0.386
ratio=3e+03 a=-1: L/L(0) at 0.644,1,3 n0 = 0.5000,0.2501,0.01003; LD n0^2/s^2 = 1.0004
ratio=3e+03 a=+1: L/L(0) at 0.644,1,3 n0 = 0.4999,0.2499,0.01002; LD n0^2/s^2 = 1.0006
ratio=1e+04 a=-1: L/L(0) at 0.644,1,3 n0 = 0.5000,0.2500,0.01001; LD n0^2/s^2 = 1.0001
ratio=1e+04 a=+1: L/L(0) at 0.644,1,3 n0 = 0.5000,0.2500,0.01000; LD n0^2/s^2 = 1.0002
inputs: v = 1.0e+06 m/s, T = 100 K, alpha = 0.3, v tau = 5.0 um, N = 4
hbar/(kB T) = 0.07638 ps; density unit (kB T/hbar v)^2 = 1.7140e+10 cm^-2
tau = 65.460, tau_ee = 3.047 hbar/(kB T); tau/tau_ee = 21.48
tau_ee = 0.233 ps; v tau_ee = 0.233 um
sQ = 1.3445 e^2/hbar = 8.448 e^2/h
kappa(0) = 225.42 kB^2 T/hbar = 4.075e-08 W/K
L0 = 3.2899 (kB/e)^2 = 2.4430e-08 W Ohm/K^2
LD = 167.67 (kB/e)^2; LD/L0 = 50.96
n0 = 0.2659 = 4.558e+09 cm^-2; half width = 0.1712 = 2.934e+09 cm^-2
thermal electron density = 0.5236 = 8.975e+09 cm^-2; n0/n_th = 0.508
squared Lorentzian crosses L0 at n = 2.478 n0 = 1.129e+10 cm^-2; sqrt(sqrt2-1) = 0.6436
n/n0  mu/T  n(cm^-2)  sigma_kin(e^2/h)  kappa_kin(kB^2T/hbar)  L/L0: squared-Lorentzian hydro kinetic
0.000 0.000 0.00e+00 8.07 225.42 50.964 50.964 53.336
0.500 0.150 2.28e+09 10.05 180.03 32.617 33.301 34.202
0.644 0.194 2.93e+09 11.34 159.09 25.482 26.323 26.803
1.000 0.300 4.56e+09 15.80 112.74 12.741 13.637 13.624
2.000 0.590 9.12e+09 36.35 46.42 2.039 2.503 2.439
3.000 0.866 1.37e+10 64.13 24.56 0.510 0.755 0.731
all tests passed
```
